# Which diffraction orders of a circular-hole mask can vanish?: a program that tests the result

```python
"""
Result under test: a thin opaque mask with a square array of circular openings
has diffraction amplitudes c_mn = rho*J1(2*pi*q*rho)/q, q = sqrt(m^2+n^2),
where rho = radius/period. For non-overlapping openings (0 < rho <= 1/2),
c_11 vanishes only at rho = j/(2*pi*sqrt(2)), j = first positive zero of J1,
while c_10 is always positive.
A Maxwell solution for an absorber of finite thickness gives a rough size for
the model error, limited by slow convergence at the absorber edge.
Time factor exp(-i*omega*t): absorbing media have Im(index) > 0.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros


def disc_order(m, n, rho):
    """Derived formula for the Fourier coefficient of the opening."""
    q = np.hypot(m, n)
    safe_q = np.where(q == 0, 1.0, q)
    return np.where(q == 0, np.pi * rho**2,
                    rho * j1(2 * np.pi * safe_q * rho) / safe_q)


nodes, weights = np.polynomial.legendre.leggauss(40)
angles = 2 * np.pi * np.arange(96) / 96


def disc_integral(m, n, rho):
    """Defining integral over the disc, by quadrature in polar coordinates."""
    r = 0.5 * rho * (nodes + 1)
    phase = 2 * np.pi * r[:, None] * (m * np.cos(angles) + n * np.sin(angles))
    angular = np.cos(phase).mean(axis=1) * 2 * np.pi
    return np.sum(0.5 * rho * weights * r * angular)


def raster_order(m, n, rho, background):
    """Fourier coefficient of the whole cell sampled on a grid."""
    count = 2000
    x = (np.arange(count) + 0.5) / count - 0.5
    cell = np.where(x[:, None]**2 + x**2 < rho**2, 1.0, background)
    return np.exp(-2j * np.pi * m * x) @ cell @ np.exp(-2j * np.pi * n * x)


def folded_order_10(rho):
    """The (1,0) amplitude from chord lengths folded about x = 1/4."""
    def half_chord(x):
        return np.sqrt(max(rho**2 - x**2, 0.0))

    def integrand(x):
        return np.cos(2 * np.pi * x) * (half_chord(x) - half_chord(0.5 - x))
    kinks = [x for x in (rho, 0.5 - rho) if 0 < x < 0.25]
    return 4 * quad(integrand, 0, 0.25, points=kinks or None, limit=200)[0]


# Formula against the defining integral, including touching openings
for rho in (0.1, 0.25, 0.37, 0.45, 0.5):
    for m, n in ((0, 0), (1, 0), (1, 1), (2, 0), (2, 1)):
        assert abs(disc_integral(m, n, rho) - disc_order(m, n, rho)) < 1e-10
    assert abs(folded_order_10(rho) - disc_integral(1, 0, rho)) < 1e-6

# Null found from the defining integral alone, and its uniqueness
bessel_zeros = jn_zeros(1, 2)
rho_null = bessel_zeros[0] / (2 * np.pi * np.sqrt(2))
rho_second = bessel_zeros[1] / (2 * np.pi * np.sqrt(2))
rho_null_10 = bessel_zeros[0] / (2 * np.pi)
rho_direct = brentq(lambda r: disc_integral(1, 1, r), 0.3, 0.5)
assert abs(rho_direct - rho_null) < 1e-9
radii = np.linspace(0.002, 0.5, 250)
direct_11 = np.array([disc_integral(1, 1, r) for r in radii])
direct_10 = np.array([disc_integral(1, 0, r) for r in radii])
assert np.count_nonzero(direct_11[1:] * direct_11[:-1] < 0) == 1
assert np.all(direct_10 > 0)
assert rho_second > 0.5 and rho_null_10 > 0.5

# Slope at the null
slope = 2 * np.pi * rho_null * j0(2 * np.pi * np.sqrt(2) * rho_null)
step = 1e-4
slope_direct = (disc_integral(1, 1, rho_null + step)
                - disc_integral(1, 1, rho_null - step)) / (2 * step)
assert abs(slope - slope_direct) < 1e-5 and slope < 0

# Uniform background: tolerance covers the stair-stepped raster edge
for background in (0.0, 0.2):
    for m, n in ((1, 0), (1, 1)):
        sampled = raster_order(m, n, rho_null, background) / 2000**2
        expected = (1 - background) * disc_order(m, n, rho_null)
        assert abs(sampled - expected) < 2e-4


def maxwell_mask(rho, eps_film, eps_hole, n_sub, thickness, period,
                 wavelength, cutoff):
    """Normal incidence from the substrate, E along x, exit into air.
    Returns field moduli and powers of transmitted orders, reflected powers.
    Mirror symmetry keeps Ex, Hy even and Ey, Hx odd in both x and y."""
    side = 2 * cutoff + 1
    index = np.arange(-cutoff, cutoff + 1)
    m, n = (g.ravel() for g in np.meshgrid(index, index, indexing="ij"))
    kx, ky = m * wavelength / period, n * wavelength / period
    unit = np.eye(side**2)
    shape = disc_order(m[:, None] - m, n[:, None] - n, rho)
    eps = eps_film * unit + (eps_hole - eps_film) * shape
    inv_eps = np.linalg.inv(eps)
    even = np.zeros((side, cutoff + 1))
    odd = np.zeros((side, cutoff))
    even[cutoff, 0] = 1
    for j in range(1, cutoff + 1):
        even[cutoff + j, j] = even[cutoff - j, j] = np.sqrt(0.5)
        odd[cutoff + j, j - 1] = np.sqrt(0.5)
        odd[cutoff - j, j - 1] = -np.sqrt(0.5)
    ee, oo = np.kron(even, even), np.kron(odd, odd)

    # Scaled equations: dE/dz = i*h_to_e*H and dH/dz = i*e_to_h*E
    kxc, kyc = kx[:, None], ky[:, None]
    h_to_e = np.block([
        [ee.T @ (kxc * inv_eps * ky) @ oo,
         ee.T @ (unit - kxc * inv_eps * kx) @ ee],
        [oo.T @ (kyc * inv_eps * ky - unit) @ oo,
         -oo.T @ (kyc * inv_eps * kx) @ ee]])

    def e_to_h(e):
        return np.block([
            [-oo.T @ (kxc * kyc * ee), oo.T @ (np.diag(kx**2) - e) @ oo],
            [ee.T @ (e - np.diag(ky**2)) @ ee, ee.T @ (kxc * kyc * oo)]])

    def outer_medium(refractive_index):
        kz = np.sqrt(refractive_index**2 - kx**2 - ky**2 + 0j)
        kz_modes = np.concatenate([(ee**2).T @ kz, (oo**2).T @ kz])
        return kz, e_to_h(refractive_index**2 * unit) / kz_modes

    kz_in, admittance_in = outer_medium(n_sub)
    kz_out, admittance_out = outer_medium(1.0)
    film_matrix = e_to_h(eps)
    squares, e_modes = np.linalg.eig(h_to_e @ film_matrix)
    beta = np.sqrt(squares + 0j)
    beta = np.where(beta.real + beta.imag < 0, -beta, beta)
    h_modes = film_matrix @ e_modes / beta
    decay = np.exp(2j * np.pi * beta * thickness / wavelength)
    incident = np.zeros(len(beta), complex)
    incident[0] = 1
    yin, yout = admittance_in @ e_modes, admittance_out @ e_modes
    system = np.block([[yin + h_modes, (yin - h_modes) * decay],
                       [(yout - h_modes) * decay, yout + h_modes]])
    source = np.concatenate([2 * admittance_in @ incident, 0 * incident])
    down, up = np.split(np.linalg.solve(system, source), 2)
    transmitted = e_modes @ (decay * down + up)
    reflected = e_modes @ (down + decay * up) - incident

    def order_strength(field, kz):
        ex = ee @ field[:ee.shape[1]]
        ey = oo @ field[ee.shape[1]:]
        ez = (kx * ex + ky * ey) / kz
        square = abs(ex)**2 + abs(ey)**2 + abs(ez)**2
        return np.sqrt(square).reshape(side, side), kz.real * square / n_sub

    modulus, power_t = order_strength(transmitted, kz_out)
    power_r = order_strength(reflected, kz_in)[1]
    return modulus, power_t, power_r


# Example inputs: rough ArF immersion regime and round absorber parameters
wavelength, aperture, reduction, wafer_period = 193.0, 1.35, 4, 240.0
period = reduction * wafer_period
thickness, film_index, substrate_index = 80.0, 0.8 + 1.7j, 1.56

# Maxwell solver against the film formula for an almost uniform layer
eps_base = film_index**2
eps_hole = eps_base * 1.001
modulus = maxwell_mask(0.4, eps_base, eps_hole, substrate_index, thickness,
                       period, wavelength, 3)[0]
n_mean = np.sqrt(eps_base + (eps_hole - eps_base) * np.pi * 0.4**2)
r_first = (substrate_index - n_mean) / (substrate_index + n_mean)
r_last = (n_mean - 1) / (n_mean + 1)
phase_factor = np.exp(2j * np.pi * n_mean * thickness / wavelength)
film_t = ((1 + r_first) * (1 + r_last) * phase_factor
          / (1 + r_first * r_last * phase_factor**2))
assert abs(modulus[3, 3] - abs(film_t)) < 1e-4

# Energy conservation for a lossless layer with strong contrast
_, power_t, power_r = maxwell_mask(0.4, 4.0, 1.0, substrate_index, thickness,
                                   period, wavelength, 5)
energy_sum = power_t.sum() + power_r.sum()
assert abs(energy_sum - 1) < 1e-7


def relative_orders(rho, cutoff):
    """Field moduli of (1,1), (1,0), (0,1), each divided by that of (0,0)."""
    f = maxwell_mask(rho, film_index**2, 1.0, substrate_index, thickness,
                     period, wavelength, cutoff)[0]
    c = cutoff
    return np.array([f[c+1, c+1], f[c+1, c], f[c, c+1]]) / f[c, c]


coarse = relative_orders(rho_null, 8)
fine = relative_orders(rho_null, 12)
# Fourier series of a sharp absorber edge converge slowly. The change between
# cutoffs understates the error: (1,0)/(0,0) is still about 0.02 too high at
# cutoff 12, and the converged (0,1) field is slightly larger than (1,0).
# The scan at cutoff 8 puts the weakest (1,1) field about 5 nm too far out.
assert np.max(abs(coarse - fine)) < 0.02
scan_radii = np.arange(0.380, 0.4901, 0.005)
scan = np.array([relative_orders(r, 8) for r in scan_radii])
best = np.argmin(scan[:, 0])

# Lens acceptance
sine_10 = wavelength / wafer_period
sine_11 = np.sqrt(2) * sine_10
sine_20 = 2 * sine_10
assert sine_11 < aperture < sine_20

radius_null = rho_null * period
c00, c10 = disc_order(0, 0, rho_null), disc_order(1, 0, rho_null)
c11_small = disc_order(1, 1, (radius_null - 10) / period)
c11_large = disc_order(1, 1, (radius_null + 10) / period)
assert c11_small > 0 > c11_large
rho_peak = jn_zeros(0, 1)[0] / (2 * np.pi)
assert abs(radii[np.argmax(direct_10)] - rho_peak) < 0.003
mask_sine = aperture / reduction
shadow = thickness * mask_sine / np.sqrt(1 - mask_sine**2)

print(f"first positive zero of J1: {bessel_zeros[0]:.5f}")
print(f"second positive zero of J1: {bessel_zeros[1]:.5f}")
print(f"(1,1) null, radius/period: {rho_null:.5f}")
print(f"same null from direct integral: {rho_direct:.5f}")
print(f"second (1,1) zero, radius/period: {rho_second:.4f}")
print(f"(1,0) zero would need radius/period: {rho_null_10:.4f}")
print(f"c10 for touching openings: {disc_order(1, 0, 0.5):.4f}")
print(f"c11 for touching openings: {disc_order(1, 1, 0.5):.4f}")
print(f"largest c10: {disc_order(1, 0, rho_peak):.4f}")
print(f"radius/period at largest c10: {rho_peak:.4f}")
print(f"slope dc11/d(radius/period) at null: {slope:.4f}")
print(f"wavelength: {wavelength:.0f} nm")
print(f"numerical aperture: {aperture:.2f}")
print(f"reduction factor: {reduction}")
print(f"wafer period: {wafer_period:.0f} nm")
print(f"mask period: {period:.0f} nm")
print(f"null radius at mask: {radius_null:.1f} nm")
print(f"null diameter at mask: {2 * radius_null:.1f} nm")
print(f"gap between openings at mask: {period - 2*radius_null:.1f} nm")
print(f"diagonal phase period at mask: {period / np.sqrt(2):.1f} nm")
print(f"(1,0) wafer-side n*sin(angle): {sine_10:.3f}")
print(f"(1,1) wafer-side n*sin(angle): {sine_11:.3f}")
print(f"(2,0) wafer-side n*sin(angle): {sine_20:.3f}")
print(f"c00 at null: {c00:.4f}")
print(f"c10 at null: {c10:.4f}")
print(f"c10/c00 at null: {c10 / c00:.4f}")
print(f"c11 with radius 10 nm too small: {c11_small:.5f}")
print(f"c11 with radius 10 nm too large: {c11_large:.5f}")
print(f"absorber thickness: {thickness:.0f} nm")
print(f"absorber index: {film_index.real:.1f} + {film_index.imag:.1f}i")
print(f"substrate index: {substrate_index:.2f}")
leak = np.exp(-2 * np.pi * film_index.imag * thickness / wavelength)
print(f"absorber amplitude leakage, bulk decay only: {leak:.4f}")
print(f"edge shadow at largest lens angle: {shadow:.1f} nm")
print(f"lossless energy sum, Maxwell test: {energy_sum:.8f}")
for label, low, high in zip(("(1,1)", "(1,0)", "(0,1)"), coarse, fine):
    print(f"Maxwell {label}/(0,0) field, cutoff 8: {low:.4f}")
    print(f"Maxwell {label}/(0,0) field, cutoff 12: {high:.4f}")
print(f"scan range, radius/period: {scan_radii[0]:.3f} to "
      f"{scan_radii[-1]:.3f}")
print(f"scan step, radius/period: {scan_radii[1] - scan_radii[0]:.3f}")
print(f"Maxwell smallest (1,1)/(0,0) in scan: {scan[best, 0]:.4f}")
print(f"radius/period at that minimum: {scan_radii[best]:.3f}")
print(f"radius at that minimum: {scan_radii[best] * period:.1f} nm")
print(f"Maxwell smallest (1,0)/(0,0) in scan: {scan[:, 1].min():.4f}")
print(f"Maxwell smallest (0,1)/(0,0) in scan: {scan[:, 2].min():.4f}")
print("every check passed")
```

Running it gives:

```
first positive zero of J1: 3.83171
second positive zero of J1: 7.01559
(1,1) null, radius/period: 0.43122
same null from direct integral: 0.43122
second (1,1) zero, radius/period: 0.7895
(1,0) zero would need radius/period: 0.6098
c10 for touching openings: 0.1423
c11 for touching openings: -0.0761
largest c10: 0.1987
radius/period at largest c10: 0.3827
slope dc11/d(radius/period) at null: -1.0912
wavelength: 193 nm
numerical aperture: 1.35
reduction factor: 4
wafer period: 240 nm
mask period: 960 nm
null radius at mask: 414.0 nm
null diameter at mask: 827.9 nm
gap between openings at mask: 132.1 nm
diagonal phase period at mask: 678.8 nm
(1,0) wafer-side n*sin(angle): 0.804
(1,1) wafer-side n*sin(angle): 1.137
(2,0) wafer-side n*sin(angle): 1.608
c00 at null: 0.5842
c10 at null: 0.1892
c10/c00 at null: 0.3238
c11 with radius 10 nm too small: 0.01121
c11 with radius 10 nm too large: -0.01149
absorber thickness: 80 nm
absorber index: 0.8 + 1.7i
substrate index: 1.56
absorber amplitude leakage, bulk decay only: 0.0119
edge shadow at largest lens angle: 28.7 nm
lossless energy sum, Maxwell test: 1.00000000
Maxwell (1,1)/(0,0) field, cutoff 8: 0.0474
Maxwell (1,1)/(0,0) field, cutoff 12: 0.0444
Maxwell (1,0)/(0,0) field, cutoff 8: 0.3683
Maxwell (1,0)/(0,0) field, cutoff 12: 0.3602
Maxwell (0,1)/(0,0) field, cutoff 8: 0.3431
Maxwell (0,1)/(0,0) field, cutoff 12: 0.3450
scan range, radius/period: 0.380 to 0.490
scan step, radius/period: 0.005
Maxwell smallest (1,1)/(0,0) in scan: 0.0330
radius/period at that minimum: 0.450
radius at that minimum: 432.0 nm
Maxwell smallest (1,0)/(0,0) in scan: 0.2491
Maxwell smallest (0,1)/(0,0) in scan: 0.2229
every check passed
```
